# Conductance of a fully equilibrated single-band quantum wire: a program that tests the result

```python
"""
Result under test: a long, clean, single-band wire (energy = p^2/2m) whose
electrons equilibrate fully by number-, momentum- and energy-conserving
collisions has conductance
    G = (2 e^2/h) * [1 - (pi^2/12) (T/mu)^2]   to leading order in T/mu.
T: temperature in energy units; mu: chemical potential from the band bottom.

Independent road: a linearized kinetic equation is solved between two leads.
Scaled variables: energy in mu, momentum p in p_F (energy = p^2), t = T/mu.
Distribution = f0 + (-df0/dE) * psi * eV, with psi = +1/2 for right movers
entering at the left and -1/2 for left movers entering at the right.
Collisions relax psi towards its projection on the conserved quantities.
Lengths are in units of ell = v_F / (collision rate at the Fermi level).
"""
import numpy as np
from scipy import constants as sc
from scipy.special import expit

SLAB = 0.05          # thickness of the first slab, in ell
DOUBLINGS = 18       # final length = SLAB * 2**DOUBLINGS


def gauss(lo, hi, count):
    x, q = np.polynomial.legendre.leggauss(count)
    return 0.5 * (hi - lo) * x + 0.5 * (hi + lo), 0.5 * (hi - lo) * q


def rate_constant(x):
    return np.ones_like(x)


def rate_quadratic(x):
    return 1 + (x / np.pi) ** 2


def rate_lopsided(x):
    return 1 + 0.8 * np.tanh(x / 2)


def solve_wire(t, rate=rate_constant, momentum=True, right_number=False):
    """Conductance in 2e^2/h against length, and the final distributions."""
    count = 100
    p, q = gauss(np.sqrt(max(0.0, 1 - 25 * t)), np.sqrt(1 + 25 * t), count)
    x = (p**2 - 1) / t
    flux_weight = q * 2 * p / (4 * t * np.cosh(x / 2) ** 2)
    one = np.ones(count)
    conserved = [np.r_[one, one], np.r_[x, x]]
    if momentum:
        conserved.append(np.r_[p, -p])
    if right_number:
        conserved.append(np.r_[one, -one])
    phi = np.array(conserved).T
    nu = rate(x)
    metric = np.tile(flux_weight * nu / p, 2)
    gram = phi.T @ (metric[:, None] * phi)
    projector = phi @ np.linalg.solve(gram, phi.T * metric)
    eye2 = np.eye(2 * count)
    collision = np.tile(nu / p, 2)[:, None] * (eye2 - projector)
    # midpoint rule for one thin slab: outgoing = scatter @ incoming
    scatter = np.linalg.solve(eye2 + SLAB / 2 * collision,
                              eye2 - SLAB / 2 * collision)
    trans, refl = scatter[:count, :count], scatter[count:, :count]
    eye = np.eye(count)
    entering = 0.5 * one
    history = {}
    for k in range(DOUBLINGS + 1):
        leaving = trans @ entering - refl @ entering
        history[k] = float(flux_weight @ (leaving + entering))
        if k == DOUBLINGS:
            break
        half_trans, half_refl = trans, refl
        middle = np.linalg.solve(eye - refl @ refl, trans)
        trans, refl = half_trans @ middle, \
            half_refl + half_trans @ half_refl @ middle
    # right movers at the midpoint; left movers there are their negative
    interior = np.linalg.solve(eye + half_refl, half_trans @ entering)
    return dict(G=history[DOUBLINGS], history=history, p=p, w=flux_weight,
                leaving=leaving, entering=entering, interior=interior)


def thermal_density_and_heat(t):
    """Density relative to T=0, and T*s/n in units of mu, by quadrature."""
    p, q = gauss(0.0, np.sqrt(1 + 40 * t), 400)
    y = (p**2 - 1) / t
    entropy = np.log1p(np.exp(-abs(y))) + abs(y) * expit(-abs(y))
    density = q @ expit(-y)
    return density, t * (q @ entropy) / density


target = np.pi**2 / 12

# Boosted Fermi function: number and energy currents by direct quadrature
t_test, drift = 0.1, 1e-3
p_all, q_all = gauss(-np.sqrt(1 + 40 * t_test), np.sqrt(1 + 40 * t_test), 800)
boosted = expit(-(p_all**2 - drift * p_all - 1) / t_test)
number_current = q_all @ (2 * p_all * boosted)
energy_current = q_all @ (2 * p_all**3 * boosted)
n_test, heat_test = thermal_density_and_heat(t_test)
assert abs(number_current / (2 * n_test * drift) - 1) < 1e-4
assert abs(energy_current / number_current - (1 + heat_test)) < 1e-4

# Low-temperature entropy per electron
heat_low = thermal_density_and_heat(0.02)[1]
assert abs(heat_low / (np.pi**2 / 6 * 0.02**2) - 1) < 0.01

# Long-wire limit for three collision laws, extrapolated to t = 0
temps = np.array([0.02, 0.03, 0.04])
laws = {"constant": rate_constant, "quadratic": rate_quadratic,
        "lopsided": rate_lopsided}
coefficients, limits = {}, {}
for name, law in laws.items():
    values = np.array([(1 - solve_wire(t, law)["G"]) / t**2 for t in temps])
    coefficients[name] = values
    limits[name] = np.polyfit(temps, values, 2)[-1]
    assert abs(limits[name] / target - 1) < 5e-3, (name, values, limits[name])

# Particle deficit and excess heat of the electrons leaving the wire
low = solve_wire(0.03)
extra = low["leaving"] - low["entering"]
deficit = low["w"] @ extra
excess_heat = low["w"] @ ((low["p"] ** 2 - 1) * extra)
deficit_ratio = deficit / (-excess_heat / 2)
assert abs(deficit_ratio - 1) < 0.05

# Interior is a boosted Fermi function: psi proportional to momentum
long_wire = solve_wire(t_test)
shape = long_wire["interior"] / long_wire["p"]
w = long_wire["w"]
mean_shape = w @ shape / w.sum()
shape_spread = np.sqrt(w @ (shape - mean_shape) ** 2 / w.sum()) / mean_shape
assert shape_spread < 2e-3

# Heat per transported electron at the wire's end equals T*s/n
net = long_wire["leaving"] + long_wire["entering"]
heat_per_electron = (w @ ((long_wire["p"] ** 2 - 1) * net)) / (w @ net)
ballistic_heat = w @ (long_wire["p"] ** 2 - 1)
assert abs(heat_per_electron / heat_test - 1) < 0.05
# the remaining difference must be no larger than a finite-length effect
assert abs(heat_per_electron / heat_test - 1) < 5e-3

# Controls: right movers conserved; momentum not conserved
protected = solve_wire(t_test, right_number=True)["G"]
assert abs(protected - expit(1 / t_test)) < 1e-6
ohmic = solve_wire(t_test, momentum=False)["history"]
assert ohmic[DOUBLINGS] < 1e-2
assert abs(ohmic[DOUBLINGS - 1] / ohmic[DOUBLINGS] - 2) < 0.02

# Worked example: GaAs-like wire, rough typical parameters
mass = 0.067 * sc.m_e
mu = 2e-3 * sc.e
temperature = 4.0
bias = 50e-6
kT = sc.k * temperature
t_ex = kT / mu
k_F = np.sqrt(2 * mass * mu) / sc.hbar
v_F = sc.hbar * k_F / mass
n_ratio, heat_ex = thermal_density_and_heat(t_ex)
density = 2 * k_F / np.pi * n_ratio
G0 = 2 * sc.e**2 / sc.h
reduction = target * t_ex**2
G = G0 * (1 - reduction)
current = G * bias
example = solve_wire(t_ex)

# Neglected effects for the same numbers
subband_gap, band_gap, permittivity = 10e-3 * sc.e, 1.5 * sc.e, 12.9
free_path, sound = 10e-6, 5e3
thermal_length = sc.hbar * v_F / kT
needed_length = thermal_length * np.exp(mu / kT)
coulomb = sc.e**2 * density / (4 * np.pi * sc.epsilon_0 * permittivity)
phonon = 2 * sc.hbar * k_F * sound


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("TESTS")
show("pi^2/12", target, fmt=".5f")
for name in laws:
    listed = ", ".join(f"{c:.4f}" for c in coefficients[name])
    print(f"(1-G/G0)/t^2 at t=0.02,0.03,0.04, {name} rate: {listed}")
    show(f"  extrapolated to t=0, {name} rate", limits[name], fmt=".5f")
show("final length", SLAB * 2**DOUBLINGS, "ell", ".0f")
show("a/(-b/(2 mu)) at t=0.03", deficit_ratio)
show("interior relative spread of psi/p at t=0.1", shape_spread, fmt=".1e")
show("heat per electron, kinetic, t=0.1", heat_per_electron, "mu", ".6f")
show("T s/n by quadrature, t=0.1", heat_test, "mu", ".6f")
show("G/G0, right movers conserved, t=0.1", protected, fmt=".6f")
show("G/G0, momentum conserved, t=0.1", long_wire["G"], fmt=".6f")
show("G/G0, momentum not conserved, t=0.1", ohmic[DOUBLINGS], fmt=".2e")
print("EXAMPLE (rough GaAs-like parameters)")
show("effective mass", mass / sc.m_e, "m_e", ".3f")
show("chemical potential", mu / sc.e * 1e3, "meV", ".2f")
show("temperature", temperature, "K", ".1f")
show("thermal energy", kT / sc.e * 1e3, "meV")
show("T/mu", t_ex)
show("Fermi wave number", k_F * 1e-9, "1/nm")
show("Fermi velocity", v_F * 1e-3, "km/s", ".1f")
show("electron density", density * 1e-6, "1/um", ".2f")
show("G0 = 2e^2/h", G0 * 1e6, "uS", ".3f")
show("relative reduction, leading formula", 100 * reduction, "%", ".3f")
show("G, leading formula", G * 1e6, "uS", ".3f")
show("extra resistance", 1 / G - 1 / G0, "ohm", ".1f")
show("bias", bias * 1e6, "uV", ".0f")
show("current", current * 1e9, "nA", ".4f")
show("drift velocity", current / (sc.e * density), "m/s", ".1f")
show("heat per electron T s/n", heat_ex * mu / sc.e * 1e3, "meV")
show("heat current", heat_ex * mu / sc.e * current * 1e15, "fW", ".2f")
show("reduction, full kinetic model", 100 * (1 - example["G"]), "%", ".3f")
for k in (4, 8, 12):
    show(f"  same at length {SLAB * 2**k:.1f} ell",
         100 * (1 - example["history"][k]), "%", ".3f")
print("NEGLECTED EFFECTS (rough inputs)")
show("empty states at band bottom", 100 * expit(-1 / t_ex), "%", ".3f")
show("next subband (10 meV higher) occupation",
     expit(-(subband_gap - mu) / kT), fmt=".1e")
show("nonparabolicity mu/gap (gap 1.5 eV)", 100 * mu / band_gap, "%", ".2f")
show("Coulomb energy at mean spacing / mu", coulomb / mu, fmt=".2f")
show("bias energy / thermal energy", sc.e * bias / kT, fmt=".3f")
show("thermal length hbar v_F/T", thermal_length * 1e6, "um", ".3f")
show("rough equilibration length scale", needed_length * 1e6, "um", ".0f")
show("that length / 10 um disorder free path", needed_length / free_path,
     fmt=".1f")
show("2k_F phonon energy (sound 5 km/s)", phonon / sc.e * 1e3, "meV", ".3f")
print("success")
```

It prints:

```
TESTS
pi^2/12: 0.82247
(1-G/G0)/t^2 at t=0.02,0.03,0.04, constant rate: 0.8236, 0.8252, 0.8274
  extrapolated to t=0, constant rate: 0.82223
(1-G/G0)/t^2 at t=0.02,0.03,0.04, quadratic rate: 0.8237, 0.8252, 0.8275
  extrapolated to t=0, quadratic rate: 0.82229
(1-G/G0)/t^2 at t=0.02,0.03,0.04, lopsided rate: 0.8235, 0.8251, 0.8273
  extrapolated to t=0, lopsided rate: 0.82210
final length: 13107 ell
a/(-b/(2 mu)) at t=0.03: 1.0023
interior relative spread of psi/p at t=0.1: 1.4e-05
heat per electron, kinetic, t=0.1: 0.016863 mu
T s/n by quadrature, t=0.1: 0.016865 mu
G/G0, right movers conserved, t=0.1: 0.999955
G/G0, momentum conserved, t=0.1: 0.991383
G/G0, momentum not conserved, t=0.1: 1.52e-04
EXAMPLE (rough GaAs-like parameters)
effective mass: 0.067 m_e
chemical potential: 2.00 meV
temperature: 4.0 K
thermal energy: 0.3447 meV
T/mu: 0.1723
Fermi wave number: 0.0593 1/nm
Fermi velocity: 102.5 km/s
electron density: 37.21 1/um
G0 = 2e^2/h: 77.481 uS
relative reduction, leading formula: 2.443 %
G, leading formula: 75.588 uS
extra resistance: 323.2 ohm
bias: 50 uV
current: 3.7794 nA
drift velocity: 633.9 m/s
heat per electron T s/n: 0.1060 meV
heat current: 400.53 fW
reduction, full kinetic model: 2.868 %
  same at length 0.8 ell: 1.190 %
  same at length 12.8 ell: 2.566 %
  same at length 204.8 ell: 2.847 %
NEGLECTED EFFECTS (rough inputs)
empty states at band bottom: 0.301 %
next subband (10 meV higher) occupation: 8.3e-11
nonparabolicity mu/gap (gap 1.5 eV): 0.13 %
Coulomb energy at mean spacing / mu: 2.08
bias energy / thermal energy: 0.145
thermal length hbar v_F/T: 0.196 um
rough equilibration length scale: 65 um
that length / 10 um disorder free path: 6.5
2k_F phonon energy (sound 5 km/s): 0.390 meV
success
```
